# Transition time of the first plating pulse in a finite diffusion layer

**Question**

I plate bismuth contact pads on a wafer from 10 mM bismuth nitrate in acid. The bath is stirred, so I describe transport by a Nernst layer of thickness $\delta$. The first pulse has a current density $i_p$ that is 10 times the limiting current density $i_L$. When does the bismuth concentration at the pad surface reach zero?

I have two formulas for this transition time. One is a series over odd integers that contains $\delta$, and the other is Sand's time, which doesn't contain $\delta$. How does the series arise, and how does Sand's time follow from it? I would like two derivations that don't lean on each other, so that I can see what each one needs.

**Answer**

## The problem and the result

Let $x$ be the distance from the pad into the solution, and let $c(x,t)$ be the concentration of dissolved bismuth. I count the cathodic current density $i_p$ as positive. The premises are:

- Transport is planar diffusion with a constant coefficient $D$. Migration is left out, with the acid in excess carrying the ionic current.
- The solution is at the bulk concentration $c_b$ for $x\ge\delta$, and $\delta$ doesn't change during the pulse.
- The concentration is $c_b$ throughout the layer at $t=0$. This is what makes the pulse a first pulse.
- The whole current reduces bismuth, with $n$ electrons per ion. For Bi(III) going to the metal, $n=3$.

With $F$ the Faraday constant, the problem for $0<x<\delta$ is

$$
\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial x^2},\qquad
D\frac{\partial c}{\partial x}\Big|_{x=0}=\frac{i_p}{nF},\qquad
c(\delta,t)=c_b,\qquad c(x,0)=c_b. \tag{1}
$$

The limiting current density belongs to the steady profile with zero surface concentration. That profile is a straight line of slope $c_b/\delta$, so

$$
i_L=\frac{nFDc_b}{\delta}. \tag{2}
$$

The transition time $\tau$ is defined by $c(0,\tau)=0$. The result is

$$
\boxed{\;\frac{i_L}{i_p}=1-\frac{8}{\pi^2}\sum_{m=1,3,5,\dots}\frac{1}{m^2}\exp\!\left(-\frac{m^2\pi^2D\tau}{4\delta^2}\right)\;} \tag{3}
$$

It has a solution precisely when $i_p>i_L$. For $i_p/i_L\to\infty$, the ratio of $\tau$ to Sand's time

$$
\tau_S=\frac{\pi D\,(nFc_b)^2}{4\,i_p^2} \tag{4}
$$

tends to 1.

Both derivations use the scaled variables

$$
\xi=\frac{x}{\delta},\qquad \theta=\frac{Dt}{\delta^2},\qquad
u=\frac{nFD}{i_p\,\delta}\,(c_b-c).
$$

Here $u$ is the concentration deficit in units of $i_p\delta/(nFD)$. Problem (1) becomes

$$
u_\theta=u_{\xi\xi},\qquad u_\xi(0,\theta)=-1,\qquad u(1,\theta)=0,\qquad u(\xi,0)=0. \tag{5}
$$

Write $S(\theta)=u(0,\theta)$ for the surface deficit. Setting $c(0,\tau)=0$ in the definition of $u$ and using (2) gives the depletion condition

$$
S(\theta_\tau)=\frac{nFDc_b}{i_p\,\delta}=\frac{i_L}{i_p},\qquad \theta_\tau=\frac{D\tau}{\delta^2}. \tag{6}
$$

What remains is to find $S(\theta)$.

## Derivation 1: steady profile plus decaying modes

**Remove the driven boundary.** The function $1-\xi$ is the steady solution of (5): its second derivative is zero, its slope is $-1$, and it vanishes at $\xi=1$. Put

$$
u(\xi,\theta)=1-\xi-v(\xi,\theta).
$$

Then $v$ is the part of the steady deficit that hasn't yet formed. It obeys

$$
v_\theta=v_{\xi\xi},\qquad v_\xi(0,\theta)=0,\qquad v(1,\theta)=0,\qquad v(\xi,0)=1-\xi .
$$

Both boundary conditions are now homogeneous.

**Find the modes.** A product $v=X(\xi)T(\theta)$ requires $T'/T=X''/X=\lambda$ with a constant $\lambda$. If $\lambda\ge 0$, the condition $X'(0)=0$ gives $X\propto\cosh(\sqrt{\lambda}\,\xi)$, which has no zero at $\xi=1$. Hence $\lambda=-q^2$ with $q>0$, and $X\propto\cos q\xi$. The condition $X(1)=0$ then reads $\cos q=0$, so

$$
q=\frac{m\pi}{2},\qquad m=1,3,5,\dots,\qquad T\propto e^{-m^2\pi^2\theta/4}.
$$

**Fit the initial profile.** These cosines are the eigenfunctions of a regular Sturm–Liouville problem, so they are orthogonal and complete on $0\le\xi\le1$. Each has $\int_0^1\cos^2(m\pi\xi/2)\,d\xi=1/2$. The coefficient of mode $m$ is therefore

$$
a_m=2\int_0^1(1-\xi)\cos(q\xi)\,d\xi .
$$

One integration by parts gives

$$
a_m=2\left[\frac{(1-\xi)\sin q\xi}{q}\right]_0^1+\frac{2}{q}\int_0^1\sin(q\xi)\,d\xi
=\frac{2(1-\cos q)}{q^2}=\frac{2}{q^2}=\frac{8}{m^2\pi^2},
$$

where the bracket vanishes at both ends and $\cos q=0$ was used.

**Read off the surface value.** The coefficients fall as $1/m^2$, so the series converges uniformly and may be evaluated at $\xi=0$, where each cosine equals 1:

$$
S(\theta)=1-\frac{8}{\pi^2}\sum_{m\ \mathrm{odd}}\frac{e^{-m^2\pi^2\theta/4}}{m^2}. \tag{7}
$$

Sums over odd $m$ run over positive $m$ unless stated otherwise. Inserting (7) into (6) gives the result (3).

**When a solution exists.** Since $\sum_{m\ \mathrm{odd}}1/m^2=\pi^2/8$, equation (7) gives $S(0)=0$. Every exponential falls with $\theta$, so $S$ rises strictly, and it tends to 1. It therefore takes each value between 0 and 1 once and never reaches 1. Condition (6) has one solution if $i_p>i_L$ and none if $i_p\le i_L$.

**Sand's time from the modes.** For $\theta>0$ the series may be differentiated term by term:

$$
S'(\theta)=2\sum_{m\ \mathrm{odd}}e^{-m^2\pi^2\theta/4}. \tag{8}
$$

Let $y=m\sqrt\theta$. Successive odd $m$ are then spaced by $2\sqrt\theta$ in $y$, and $\sqrt\theta\,S'(\theta)$ is a Riemann sum. As $\theta\to0$,

$$
\sqrt\theta\,S'(\theta)\;\to\;\int_0^\infty e^{-\pi^2y^2/4}\,dy=\frac{1}{\sqrt\pi}.
$$

Integration from $S(0)=0$ gives $S(\theta)\simeq2\sqrt{\theta/\pi}$, where the ratio of the two sides tends to 1. A large $i_p/i_L$ means a small $S(\theta_\tau)$, hence a small $\theta_\tau$, because $S$ is continuous and strictly increasing. Condition (6) becomes $2\sqrt{\theta_\tau/\pi}\simeq i_L/i_p$, or

$$
\tau\simeq\frac{\pi\delta^2}{4D}\left(\frac{i_L}{i_p}\right)^2
=\frac{\pi\delta^2}{4D}\,\frac{(nFDc_b)^2}{\delta^2i_p^2}
=\frac{\pi D(nFc_b)^2}{4i_p^2}.
$$

The thickness $\delta$ cancels, and (4) is recovered.

**The opposite end.** Every term of the sum in (7) is positive. Keeping the term $m=1$ alone underestimates $1-S$, which gives the lower bound

$$
\tau>\frac{4\delta^2}{\pi^2D}\,\ln\!\left[\frac{8}{\pi^2\,(1-i_L/i_p)}\right].
$$

As $i_p$ falls towards $i_L$, this bound grows without limit, and so does $\tau$.

## Derivation 2: surface sources and their images

This route starts again from (5). It uses neither the steady profile nor the modes.

**One short release.** The electrode removes bismuth, which is the same as releasing deficit at $\xi=0$. Let a unit amount of deficit be released there at $\theta=0$, with no flux through the electrode afterwards. On an unbounded line, an amount $A$ released at $\xi_0$ spreads as

$$
\frac{A}{\sqrt{4\pi\theta}}\,e^{-(\xi-\xi_0)^2/(4\theta)} .
$$

An amount 2 at $\xi_0=0$ sends one unit to each side and has zero slope at $\xi=0$ by symmetry. It meets the condition at the electrode.

The deficit must also vanish at $\xi=1$. Place sources of strength $2(-1)^k$ at $\xi=2k$ for all integers $k$:

$$
G(\xi,\theta)=\frac{1}{\sqrt{\pi\theta}}\sum_{k=-\infty}^{\infty}(-1)^k\,e^{-(\xi-2k)^2/(4\theta)}. \tag{9}
$$

Two substitutions confirm the boundary conditions. Replacing $k$ by $-k$ shows that $G$ is even in $\xi$, so its slope at $\xi=0$ is zero. At $\xi=1$, replacing $k$ by $1-k$ leaves $(1-2k)^2$ unchanged and reverses the sign $(-1)^k$, so $G(1,\theta)=0$. The images with $k\neq0$ lie outside the layer, so the release at the electrode is the single source within it.

**A constant current.** The boundary condition $u_\xi(0,\theta)=-1$ means that deficit is released at unit rate. Equation (5) is linear and its coefficients don't depend on time, so the responses add:

$$
u(\xi,\theta)=\int_0^\theta G(\xi,s)\,ds .
$$

The flux can be checked directly. In $-u_\xi$, the terms $k$ and $-k$ cancel as $\xi\to0$. The term $k=0$ gives

$$
\int_0^\theta\frac{\xi}{2\sqrt\pi\,s^{3/2}}\,e^{-\xi^2/(4s)}\,ds=\operatorname{erfc}\!\left(\frac{\xi}{2\sqrt\theta}\right)\to1\qquad(\xi\to0^+),
$$

as required.

**The surface deficit.** At $\xi=0$ the exponents in (9) are $-k^2/s$, so

$$
S(\theta)=\int_0^\theta\frac{1}{\sqrt{\pi s}}\left[1+2\sum_{k=1}^{\infty}(-1)^ke^{-k^2/s}\right]ds. \tag{10}
$$

**From images to the odd series.** The function $f(k)=e^{-k^2/s}$ has the Fourier transform

$$
\hat f(\nu)=\int_{-\infty}^{\infty}f(k)\,e^{-2\pi i\nu k}\,dk=\sqrt{\pi s}\;e^{-\pi^2s\nu^2}.
$$

Since $(-1)^k=e^{i\pi k}$, Poisson's summation formula gives

$$
\sum_{k=-\infty}^{\infty}(-1)^kf(k)=\sum_{l=-\infty}^{\infty}\hat f\!\left(l-\tfrac12\right).
$$

The numbers $l-\tfrac12$ are the halves of all odd integers, positive and negative. Pairing $m$ with $-m$ yields

$$
G(0,s)=2\sum_{m\ \mathrm{odd}}e^{-m^2\pi^2s/4}.
$$

All terms are positive, so they may be integrated one by one:

$$
S(\theta)=2\sum_{m\ \mathrm{odd}}\frac{4}{m^2\pi^2}\left(1-e^{-m^2\pi^2\theta/4}\right)
=1-\frac{8}{\pi^2}\sum_{m\ \mathrm{odd}}\frac{e^{-m^2\pi^2\theta/4}}{m^2}.
$$

The last step uses $\sum_{m\ \mathrm{odd}}1/m^2=\pi^2/8$. With the depletion condition (6), this is (3) again.

**Sand's time with an error bound.** In (10) the 1 in the bracket is the electrode's own source, and the rest comes from the images. The image terms alternate in sign and shrink with $k$, so the bracket lies between $1-2e^{-1/s}$ and 1. As $e^{-1/s}$ grows with $s$, integration gives

$$
2\sqrt{\frac{\theta}{\pi}}\left(1-2e^{-1/\theta}\right)<S(\theta)<2\sqrt{\frac{\theta}{\pi}}. \tag{11}
$$

At $\theta=\theta_\tau$ the middle term is $i_L/i_p=2\sqrt{D\tau_S/(\pi\delta^2)}$. Dividing (11) by $2\sqrt{\theta_\tau/\pi}$ gives

$$
1-2e^{-\delta^2/(D\tau)}<\sqrt{\frac{\tau_S}{\tau}}<1. \tag{12}
$$

The finite layer therefore delays depletion: $\tau>\tau_S$ for every $i_p>i_L$. The relative delay vanishes as $D\tau/\delta^2\to0$, which is the limit $i_p/i_L\to\infty$.

## Your pulse

The concentration and the current ratio come from your question. For the rest I take a model bath with an assumed $D$ of 10⁻⁹ m²/s and an assumed $\delta$ of 50 µm. The times and current densities below are those of this model.

Equation (2) gives $i_L$ = 5.79 mA/cm², so the pulse runs at $i_p$ = 57.9 mA/cm². The numerical root of (3) is

$\tau$ = 19.6 ms, and Sand's formula gives $\tau_S$ = 19.6 ms.

The quantity $2e^{-\delta^2/(D\tau)}$ in (12) is 1.0 × 10⁻⁵⁵. At this current ratio, the difference between the two times is far below the printed digits. The diffusion length $\sqrt{D\tau}$ is 4.43 µm, less than a tenth of $\delta$.

The same bath at other current ratios gives:

| $i_p/i_L$ | $\tau$ from (3), in s | $\tau/\tau_S$ |
|---|---|---|
| 1.1 | 2.22 | 1.3661 |
| 1.5 | 0.900 | 1.0318 |
| 2 | 0.492 | 1.0019 |
| 10 | 0.0196 | 1.0000 |

The bismuth deposited up to depletion also follows. The amount per area is $i_p\tau/(nF)$. With $\tau=\tau_S$ and (2), a compact film of molar volume $V_m$ has the thickness

$$
d=\frac{i_p\tau_S}{nF}\,V_m=\frac{\pi}{4}\,\frac{i_L}{i_p}\,c_b\,\delta\,V_m .
$$

The coefficient $D$ cancels at a fixed current ratio. For $V_m$ I use the hexagonal cell of A7 bismuth with $a$ = 4.533 Å and $c_{\mathrm{hex}}$ = 11.796 Å (low-temperature compiled values, Arnaud 2016). The cell holds six atoms, so $V_m=N_A\sqrt3\,a^2c_{\mathrm{hex}}/12$ = 21.1 cm³/mol, where $N_A$ is the Avogadro constant. The model pulse then deposits an average of 0.827 nm before the surface is depleted.

If the pulse lasts longer than $\tau$, problem (1) gives a negative surface concentration. The condition that bismuth reduction carries all of $i_p$ can't hold beyond that time.

## What each route assumes

**Both routes** rest on the premises listed at the start: planar diffusion with constant $D$, no migration, a fixed $\delta$ with bulk concentration at its outer edge, a uniform start, and a constant current that reduces bismuth alone. Their agreement checks the mathematics of (1). It doesn't test these premises.

**Derivation 1** needs:

- a finite layer, which gives a steady profile to subtract and a discrete set of modes;
- a current that is constant in time, so that the subtracted profile is itself steady;
- completeness of the cosines, so that they can represent the initial profile $1-\xi$.

**Derivation 2** needs:

- linearity and time-independent coefficients, so that responses to successive releases add;
- the same $D$ throughout, so that each image spreads as the same Gaussian;
- flat boundaries at which reflection with the right sign meets the boundary conditions;
- Poisson's summation formula, for the odd series alone. The image form (10) and the bound (12) don't use it.

The uniform start enters the two routes at different places. Suppose an earlier pulse has left a deficit $u_0(\xi)\ge0$. In derivation 1 the initial profile of $v$ becomes $1-\xi-u_0$, which changes the coefficients $a_m$. In derivation 2 the decaying remainder of $u_0$ is added to $u$. By the maximum principle this remainder stays non-negative, so the surface deficit is at least $S(\theta)$. At the same $i_p>i_L$, such a later pulse reaches depletion no later than the first one.